# Average barrier shift on polarization reversal in a ferroelectric tunnel junction

A ferroelectric film a few nanometres thick, placed between two conducting electrodes, lets electrons tunnel through it. The bound polarization charge at its two faces attracts screening charge in the electrodes, but that charge lies at a small distance behind each interface. The separation leaves a potential at each face, which raises the tunnel barrier at one side and lowers it at the other. Reversing the polarization exchanges the raised and lowered sides. Whether the mean height of the barrier also changes depends on how well each electrode screens.

## Setting and assumptions

Electrode 1 fills $x<0$, the film fills $0<x<d$, and electrode 2 fills $x>d$. All quantities depend on $x$ alone. SI units are used, with energies in eV, and $e>0$ is the elementary charge.

1. The film has a uniform polarization $P$, counted positive when it points from electrode 1 to electrode 2. Its remaining, linear response is a permittivity $\epsilon_f$, so that $D=\epsilon_fE+P$. Its capacitance per area is $C_f=\epsilon_f/d$.
2. There is no free or trapped charge in the film or at its interfaces.
3. The electrodes screen linearly. This assumption is relaxed later.
4. The two states have polarizations $+P$ and $-P$ with $P>0$, and the same applied voltage. The band offsets, screening capacitances, $\epsilon_f$ and $d$ are the same in both states. In real junctions, interface dipoles that change with the polarization, or the depletion of a semiconducting electrode, can break this condition, and the results below then do not apply.

The barrier $U(x)$ is the conduction-band edge of the film, measured from the Fermi level of electrode 1. The band offset $\Phi_i$ is the height of this edge at interface $i$ above the Fermi level of electrode $i$ when that electrode carries no charge. A voltage $V$ is the potential of electrode 2 relative to electrode 1, so the Fermi level of electrode 2 lies at $-eV$. The quantity sought is

$$\Delta U=\bar U(+P)-\bar U(-P),\qquad \bar U=\frac1d\int_0^dU(x)\,dx .$$

The polarization is held fixed in each state. The model does not decide whether that state is stable.

## Lemma 1: screening capacitance

**Statement.** A linear Thomas–Fermi electrode with permittivity $\epsilon$ and screening length $\lambda$, carrying charge $Q$ per area, has a surface potential relative to its bulk

$$\psi_s=-\frac{Q}{C},\qquad C=\frac{\epsilon}{\lambda}.$$

**Proof.** Let $\psi$ be the potential relative to the bulk. Where $\psi>0$, electrons gather, and the linear charge density is $\rho=-(\epsilon/\lambda^2)\psi$. Poisson's equation $\epsilon\psi''=-\rho$ becomes $\psi''=\psi/\lambda^2$. In electrode 1 the solution that vanishes in the bulk is $\psi=\psi_se^{x/\lambda}$. Its charge per area is

$$Q=-\frac{\epsilon}{\lambda^2}\psi_s\int_{-\infty}^0e^{x/\lambda}dx=-\frac{\epsilon}{\lambda}\psi_s .$$

Solving for $\psi_s$ gives the statement. Electrode 2 is the mirror image, with the same integral. ∎

The sign is that of electron depletion: a positively charged surface layer has lost electrons because their potential energy $-e\psi$ is raised there. A large $C$ means good screening. The permittivity and the screening length enter through their ratio alone.

## Lemma 2: screening charge

**Statement.** Electrode 1 carries a charge $\sigma$ per area, and electrode 2 carries $-\sigma$, where

$$\sigma\left(\frac1{C_1}+\frac1{C_2}+\frac1{C_f}\right)=\frac{P}{C_f}+\frac{\Phi_2-\Phi_1}{e}-V. \tag{1}$$

**Proof.** The field vanishes deep inside electrode 1. Gauss's law therefore gives $D=\sigma$ at $x=0$. With no free charge in the film, $D=\sigma$ throughout it. The field also vanishes deep inside electrode 2, which must therefore carry $-\sigma$.

Lemma 1 gives surface potentials $-\sigma/C_1$ and $+\sigma/C_2$. An electron's energy changes by $-e$ times the potential, so the barrier edges are

$$U(0)=\Phi_1+\frac{e\sigma}{C_1},\qquad U(d)=\Phi_2-eV-\frac{e\sigma}{C_2}. \tag{2}$$

Inside the film $dU/dx=eE$, because $U$ follows $-e\phi$ and $E=-d\phi/dx$. From $D=\sigma$ we have $E=(\sigma-P)/\epsilon_f$, which is uniform. Integration across the film gives

$$U(d)-U(0)=\frac{ed(\sigma-P)}{\epsilon_f}=\frac{e(\sigma-P)}{C_f}.$$

Inserting (2) on the left,

$$\Phi_2-\Phi_1-eV-e\sigma\left(\frac1{C_1}+\frac1{C_2}\right)=\frac{e\sigma}{C_f}-\frac{eP}{C_f}.$$

Dividing by $e$ and collecting the terms in $\sigma$ gives (1). ∎

Equation (1) splits the charge into $\sigma=\sigma_P+\sigma_0$. The part $\sigma_0$, due to the offsets and the voltage, does not depend on $P$. The part due to the polarization is

$$\sigma_P=\frac{P/C_f}{1/C_1+1/C_2+1/C_f}=\frac{P\,C_1C_2}{C_1C_2+C_f(C_1+C_2)}, \tag{3}$$

where numerator and denominator were multiplied by $C_1C_2C_f$. Since $0<\sigma_P<P$ for $P>0$, screening is incomplete. At $\sigma_0=0$ the field in the film opposes the polarization.

## Theorem

**Under assumptions 1–4,**

$$\boxed{\Delta U=\frac{eP\,(C_2-C_1)}{C_1C_2+C_f(C_1+C_2)}} \tag{4}$$

**and $\Delta U=0$ if and only if $C_1=C_2$.**

**Proof.** The field is uniform, so $U(x)$ is a straight line and its average is the mean of its end values. From (2),

$$\bar U=\frac{\Phi_1+\Phi_2-eV}{2}+\frac{e\sigma}{2}\left(\frac1{C_1}-\frac1{C_2}\right). \tag{5}$$

The first term is the same in both states. Reversal changes $\sigma$ from $\sigma_0+\sigma_P$ to $\sigma_0-\sigma_P$, a difference of $2\sigma_P$. Hence

$$\Delta U=e\sigma_P\left(\frac1{C_1}-\frac1{C_2}\right)=e\sigma_P\,\frac{C_2-C_1}{C_1C_2}.$$

Substituting (3) cancels $C_1C_2$ and gives (4). The denominator of (4) is positive and $P>0$, so the shift vanishes precisely when the numerator does, that is, when $C_1=C_2$. ∎

The barrier is lower on average when the polarization points to the electrode that screens less well. That electrode then faces the positive bound charge, which lowers the electron energy at its interface. The rise at the other interface is smaller because the other electrode screens better. With symmetric screening the two changes cancel in the mean. They do not cancel at the two faces: the polarization still changes the tilt of the barrier.

If the two states have different magnitudes, $+P_a$ and $-P_b$, the difference in $\sigma$ is proportional to $P_a+P_b$. Equation (4) then holds with $P=(P_a+P_b)/2$, and the condition for a vanishing shift is unchanged.

## A worked junction

Take round model parameters: a film with $d=3.0$ nm, relative permittivity 30 and $P=0.10\ \mathrm{C/m^2}$. Both electrodes have relative permittivity 2, with screening lengths 0.05 nm and 0.10 nm. The band offsets are equal and $V=0$. The capacitances per area are

$$C_1=0.3542,\quad C_2=0.1771,\quad C_f=0.0885\ \mathrm{F/m^2}.$$

Equation (3) gives $\sigma_P/P=0.571$, so $\sigma_P=0.0571\ \mathrm{C/m^2}$. For $+P$ the edges move by

$$\frac{e\sigma_P}{C_1}=0.161\ \mathrm{eV},\qquad-\frac{e\sigma_P}{C_2}=-0.323\ \mathrm{eV}.$$

Their mean is $-0.081$ eV. For $-P$ it is $+0.081$ eV. Directly from (4),

$$\Delta U=\frac{0.10\,(0.1771-0.3542)}{0.3542\times0.1771+0.0885\times0.5313}\ \mathrm{eV}=-0.161\ \mathrm{eV},$$

or $-0.0059$ hartree. The magnitude equals the left edge shift because here $C_1=2C_2$, which makes $1/C_1-1/C_2=-1/C_1$.

A numerical solution of Poisson's equation, with the charge resolved inside both electrodes, gives the same shift to the five decimals shown in the numerical output. It also confirms the zero for two electrodes with unequal screening lengths but equal ratios $\epsilon/\lambda$.

The field in the film is $-0.161$ V/nm, directed against $P$. A real film must sustain its polarization against this field for the assumed states to exist. This is a strong demand. If the relative permittivity of 30 came almost wholly from the response of the polarization itself, a quartic Landau model with the same $P$ would have an intrinsic coercive field of about 0.075 V/nm and would lose its polarization below about 4.3 nm with these electrodes. The example therefore requires that $\epsilon_f$ be mostly background response and that the polarization be stiff.

A voltage of 0.3 V illustrates the separation between $\sigma_P$ and $\sigma_0$. It moves the average barrier by $-0.129$ eV, which is less in magnitude than $eV/2=0.15$ eV because the voltage also changes the screening charge in (5). The reversal shift remains $-0.161$ eV.

## Thickness and the limits of the shift

Dividing numerator and denominator of (4) by $C_1C_2$ and inserting $C_f=\epsilon_f/d$ gives

$$\Delta U=eP\left(\frac1{C_1}-\frac1{C_2}\right)\frac{d}{d+d_*},\qquad d_*=\epsilon_f\left(\frac1{C_1}+\frac1{C_2}\right). \tag{6}$$

For $d\gg d_*$ the electrodes screen nearly all of $P$, and the shift approaches $eP(1/C_1-1/C_2)$. For $d\ll d_*$ the polarization part $\sigma_P$ of the screening charge, and with it the shift, falls in proportion to $d$. In the example

$$d_*=30\left(\frac{0.05}{2}+\frac{0.10}{2}\right)\mathrm{nm}=2.25\ \mathrm{nm}.$$

The shift is $-0.087$ eV at 1 nm, $-0.195$ eV at 5 nm and $-0.230$ eV at 10 nm, against a thick-film limit of $-0.282$ eV. These values assume the same $P$ at every thickness, although the field opposing it grows as the film gets thinner and reaches 0.26 V/nm at 1 nm. A real film may not sustain the same polarization there.

Improving the better electrode also has a limited effect. Let $C_1>C_2$ and write

$$\frac{|\Delta U|}{eP}=\frac{C_1-C_2}{C_1(C_2+C_f)+C_fC_2}.$$

Its derivative with respect to $C_1$ has the sign of

$$C_1(C_2+C_f)+C_fC_2-(C_1-C_2)(C_2+C_f)=C_2(C_2+2C_f)>0 .$$

The shift therefore grows with $C_1$ towards the ceiling $eP/(C_2+C_f)$, which it does not reach at finite $C_1$. In the example this ceiling is 0.376 eV.

## Nonuniform polarization

The straight-line profile matters to the theorem. Suppose instead that the polarization is $P(x)$, with mean $\bar P$, and reverses as a whole to $-P(x)$. The potential drop across the film depends on $\bar P$ alone, so (1) and (2) hold with $P$ replaced by $\bar P$. The average of $U$, however, is in general no longer the mean of its edges. From $dU/dx=e[\sigma-P(x)]/\epsilon_f$, exchanging the order of integration gives

$$\bar U-U(0)=\frac{e}{\epsilon_fd}\int_0^d(d-x)[\sigma-P(x)]\,dx .$$

Subtracting half the total drop changes the weight $d-x$ to $d/2-x$:

$$\bar U-\frac{U(0)+U(d)}2=\frac{e}{\epsilon_fd}\int_0^d\left(x-\frac d2\right)P(x)\,dx .$$

The term in $\sigma$ has disappeared because $d/2-x$ integrates to zero. Reversal changes the sign of the right-hand side, so the difference between the two states is twice its value for $+P(x)$. This model therefore adds to (4), taken with $P=\bar P$, the term

$$\frac{2e}{\epsilon_fd}\int_0^d\left(x-\frac d2\right)P(x)\,dx .$$

It vanishes if $P(x)$ is symmetric about the midplane. If the polarization is stronger near one face, the average barrier can shift even when $C_1=C_2$.

## Proposition: identical nonlinear electrodes

**Statement.** Let the electrodes be identical but nonlinear, with equal offsets $\Phi$ and $V=0$. If the surface potential is $-g(Q)$, where $g$ is increasing and $g(0)=0$, then $\Delta U=0$ for uniform polarization.

**Proof.** The electrodes carry $\sigma$ and $-\sigma$, so the edges are $U(0)=\Phi+eg(\sigma)$ and $U(d)=\Phi+eg(-\sigma)$. Equating their difference to $e(\sigma-P)/C_f$ gives

$$\frac{\sigma}{C_f}+g(\sigma)-g(-\sigma)=\frac P{C_f}.$$

The left side is an odd, strictly increasing function of $\sigma$. Replacing $P$ by $-P$ therefore replaces $\sigma$ by $-\sigma$. The average

$$\bar U=\Phi+\frac e2[g(\sigma)+g(-\sigma)]$$

is even in $\sigma$ and does not change on reversal. ∎

The average can still differ from its value at $P=0$. For a Thomas–Fermi electron gas with Fermi energy $E_F$, the density is proportional to $(1+e\psi/E_F)^{3/2}$. Matching its linear term to Lemma 1 fixes the prefactor:

$$-\rho=\frac{\epsilon}{\lambda^2}\frac{2E_F}{3e}\left[\left(1+\frac{e\psi}{E_F}\right)^{3/2}-1\right]=\frac{\epsilon}{\lambda^2}\left[\psi+\frac{e\psi^2}{4E_F}+\dots\right].$$

Multiply $\epsilon\psi''=-\rho$ by $\psi'$ and integrate from the bulk to the surface, where $|\epsilon\psi'|=|Q|$:

$$\frac{Q^2}{2\epsilon}=\frac{\epsilon}{\lambda^2}\left[\frac{\psi_s^2}{2}+\frac{e\psi_s^3}{12E_F}+\dots\right].$$

Multiplying by $2\lambda^2/\epsilon$ gives $(Q/C)^2=\psi_s^2[1+e\psi_s/(6E_F)+\dots]$. The root whose sign is opposite to $Q$ is

$$\psi_s=-\frac QC-\frac{e}{12E_F}\left(\frac QC\right)^2+\dots .$$

The linear terms of the two electrodes cancel in the mean and the quadratic ones add. Both polarization states thus have their average barrier raised by

$$\bar U-\Phi\simeq\frac{(e\sigma/C)^2}{12E_F}. \tag{7}$$

For two electrodes with $C=0.1771\ \mathrm{F/m^2}$ and $E_F=5$ eV, (3) gives $\sigma\simeq0.050\ \mathrm{C/m^2}$ and $e\sigma/C\simeq0.28$ eV. Equation (7) then gives 1.33 meV, in agreement with the nonlinear Poisson solution.

Equal small-signal capacitances alone do not suffice once screening is nonlinear. With the same $C$ but Fermi energies of 5 eV and 1 eV, the computed reversal shift is $-0.535$ meV. It is small because the quadratic terms in the surface potentials have the same value for $\sigma$ and $-\sigma$, so a difference between the states first appears at third order in $P$. In the worked junction with unequal capacitances, nonlinear screening with $E_F=5$ eV in both electrodes changes the shift by only about 0.02 meV, and within this model the linear result (4) is adequate. The screening lengths used here are shorter than the Fermi wavelengths that these parameters imply (0.4 to 1 nm), so the local Thomas–Fermi law is only a rough guide. $C$ is best read as an effective interface capacitance, and the meV-scale nonlinear corrections are model values.

## What the shift means for tunneling

Consider an electron at the Fermi level, at normal incidence and $V=0$. With the free-electron mass $m$ in the barrier and image forces left out, the WKB transmission is $T\simeq e^{-S}$, where

$$S=\frac2\hbar\int_0^d\sqrt{2mU(x)}\,dx .$$

Let $w=U(d)-U(0)$ and $U=\bar U+u$. For a straight line, $u$ has zero mean and mean square $w^2/12$. Expanding

$$\sqrt{\bar U+u}=\sqrt{\bar U}\left(1+\frac{u}{2\bar U}-\frac{u^2}{8\bar U^2}+\dots\right)$$

and averaging gives

$$S\simeq2\kappa d\left(1-\frac{w^2}{96\bar U^2}\right),\qquad\kappa=\frac{\sqrt{2m\bar U}}\hbar. \tag{8}$$

For equal offsets $\Phi$, reversal changes the sign of $w$ but not $w^2$. The averages are $\bar U_\pm=\Phi\pm\Delta U/2$, so $\sqrt{\bar U_+}-\sqrt{\bar U_-}\simeq\Delta U/(2\sqrt\Phi)$. To first order in $P$,

$$\ln\frac{T_+}{T_-}=S_--S_+\simeq-\frac d\hbar\sqrt{\frac{2m}{\Phi}}\,\Delta U. \tag{9}$$

With $\Phi=1.5$ eV in the worked junction, the WKB integrals are $S_+=36.58$ and $S_-=38.61$. Their difference is 2.03, while (9) gives 2.02. The exponential factor $e^{-S}$ at this energy is therefore 7.6 times as large for $+P$ as for $-P$. The ratio of the full transmissions also depends on the prefactors, and a ratio of device currents further needs the sum over energies and angles.

A zero average shift does not by itself remove the contrast. For uniform polarization, symmetric screening and equal offsets, the two barriers are mirror images, and their WKB integrals agree. Now keep $C_1=C_2=0.1771\ \mathrm{F/m^2}$ but take offsets of 1.2 eV and 1.8 eV. The average is 1.5 eV in both states, yet the built-in tilt adds to the polarization tilt in one state and opposes it in the other:

$$w_+=-0.265\ \mathrm{eV},\qquad w_-=0.865\ \mathrm{eV}.$$

In the $-P$ state the film must hold its polarization against a field of 0.29 V/nm, which the model assumes it can do. By (8), the more strongly tilted barrier has the smaller exponent. The quadratic estimate is

$$\ln\frac{T_+}{T_-}\simeq2\kappa d\,\frac{w_+^2-w_-^2}{96\bar U^2}=-0.118,$$

and the full WKB integral gives $-0.120$. The factor $e^{-S}$ is about 13% larger for $-P$ than for $+P$, although $\Delta U=0$. The prefactors left out here depend on the electrodes and can change so small a contrast in size and even in sign. With free-electron electrodes, the one-dimensional Schrödinger equation gives $\ln(T_+/T_-)=-0.09$ when both Fermi energies are 5 eV, but $+0.19$ when they are 5 eV in electrode 1 and 1 eV in electrode 2. For linear screening and uniform polarization, equal screening capacitances remove the shift of the mean barrier, but the WKB contrast at zero bias vanishes only if the integral $S$ is the same in both states.

## Values computed for the example and the checks

```
film thickness                    3.0 nm
film relative permittivity        30
polarization                      0.10 C/m^2
electrode relative permittivity   2
screening lengths 1, 2            0.05, 0.10 nm
capacitances C1, C2, Cf           0.3542, 0.1771, 0.0885 F/m^2
screening charge, formula         0.05714 C/m^2
screening charge, Poisson         0.05714 C/m^2
screened fraction sigma/P         0.5714
field in film for +P              -0.1613 V/nm
edge shifts for +P, left, right   0.1613, -0.3227 eV
average shift for +P              -0.0807 eV
average shift for -P              0.0807 eV
reversal shift, formula           -0.16134 eV
reversal shift, Poisson           -0.16134 eV
reversal shift, formula           -0.005929 hartree
reversal shift at d =  1.0 nm      -0.0869 eV
reversal shift at d =  2.0 nm      -0.1329 eV
reversal shift at d =  5.0 nm      -0.1947 eV
reversal shift at d = 10.0 nm      -0.2305 eV
thick-film limit of shift         -0.2824 eV
ceiling of |shift| for ideal C1   0.3765 eV
test bias                         0.3 V
average barrier moved by bias     -0.1286 eV
reversal shift under bias         -0.16134 eV
|shift|, equal C, unequal lambda  below 1e-6 eV: True
Fermi energies a, b               5.0, 1.0 eV
nonlinear a|a: common shift       1.3293 meV
nonlinear a|a: leading formula    1.3287 meV
nonlinear a|a: |reversal shift|   below 1e-8 eV: True
nonlinear a|b: reversal shift     -0.5350 meV
worked example, nonlinear E_F=a   -0.16137 eV
equal band offsets                1.5 eV
WKB exponents S(+P), S(-P)        36.5765, 38.6086
ln(T+/T-), WKB integral           2.0321
ln(T+/T-), first order in shift   2.0247
T+/T-, WKB integral               7.630
symmetric C, equal offsets: |ln(T+/T-)| below 1e-7: True
unequal offsets, symmetric C      1.2, 1.8 eV
  |reversal shift|                below 1e-8 eV: True
  edge differences w(+P), w(-P)   -0.2647, 0.8647 eV
  ln(T+/T-), WKB integral         -0.1202
  ln(T+/T-), quadratic formula    -0.1181
```
